# Two-level correlations in a metal ring: limits and scaling

The correlation of two energy levels in a disordered ring depends on three ratios: level separation to mean spacing, Thouless energy to mean spacing, and flux to flux quantum. This page derives the limiting forms for each ratio and places the crossovers.

## Conventions and premises

Let $\rho(E)$ be the density of levels with both spins counted, $\Delta=1/\langle\rho\rangle$ the mean spacing and $\omega$ an energy difference. Define

$$R_2=\Delta^2\langle\rho(E+\omega)\rho(E)\rangle,\qquad s=\omega/\Delta .$$

The ring has circumference $L$, cross-section $A$, diffusion constant $D$ and density of states $\nu$ per energy and volume. The flux $\Phi$ threads the hole, the field vanishes in the metal, and $\varphi=\Phi/\Phi_0$ with $\Phi_0=h/e$.

The premises are:

- The electrons are non-interacting, and levels have no inelastic width.
- Motion is diffusive, with $\omega\ll\hbar/\tau$ for elastic time $\tau$, and one-dimensional along the ring.
- Spin-orbit scattering is so fast that all spin-triplet modes drop out.
- $\Delta$ is much smaller than the Thouless energy $E_c$ defined below.

## Dimensional analysis

Two energies follow from the ring's data:

$$\Delta=\frac{1}{\nu AL},\qquad E_c=\frac{\hbar D}{L^2}.$$

Their ratio is $g=E_c/\Delta=\hbar\nu DA/L$. Since $R_2$ is dimensionless, it is a function $R_2(s,g,\varphi)$. Doubling $L$ at fixed $A$ halves $\Delta$, divides $E_c$ by 4 and halves $g$.

The sigma model describes the ring by a supermatrix field $Q(\mathbf r)$ with $Q^2=1$. In the unitary class its weight is

$$\exp\left\{\frac{\pi\nu}{4}\int d^3r\,\mathrm{Str}\left[\hbar D(\nabla Q)^2+2i\omega\Lambda Q\right]\right\},$$

where $\Lambda=\mathrm{diag}(1,-1)$ in retarded-advanced space, $\mathrm{Str}$ is the commuting trace minus the anticommuting one, and $\omega$ carries $+i0$. Non-uniform modes cost energies of order $E_c$. For $g\to\infty$ at fixed $s$, and with time-reversal symmetry broken by the flux, the uniform $Q$ remains and $R_2$ depends on $s$ alone.

## The zero-dimensional result

Efetov's polar coordinates describe uniform $Q$ by a non-compact variable $\lambda_1\ge1$ and a compact one $-1\le\lambda\le1$, with $\mathrm{Str}\,\Lambda Q=2(\lambda_1-\lambda)$. Integrating out the remaining variables gives

$$R_2(s)=1+\frac12\,\mathrm{Re}\int_1^\infty d\lambda_1\int_{-1}^{1}d\lambda\;e^{i\pi(s+i0)(\lambda_1-\lambda)} .$$

The first integral is $ie^{i\pi s}/(\pi s)$ and the second is $2\sin(\pi s)/(\pi s)$. Half their product is $ie^{i\pi s}\sin(\pi s)/(\pi s)^2$. Its real part is $-\sin^2(\pi s)/(\pi s)^2$ for $s\neq0$. Near $s=0$ it behaves as $i/[\pi(s+i0)]$, whose real part is $\delta(s)$. Hence

$$\boxed{R_2(s)=1+\delta(s)-\frac{\sin^2\pi s}{(\pi s)^2}}$$

The delta function is the correlation of a level with itself. The rest is the sine-kernel result of the Gaussian unitary ensemble (GUE) in the bulk of the spectrum for infinite matrix size.

**Time domain.** Define $K(t)=\int ds\,e^{i\omega t/\hbar}\,[R_2(s)-1]$ and the Heisenberg time $t_H=2\pi\hbar/\Delta$, so that $\omega t/\hbar=2\pi s\,t/t_H$. The function $\sin(\pi s)/(\pi s)$ is the transform of a box of unit width and height. Its square is therefore the transform of the box convolved with itself, a triangle $1-|t|/t_H$ that vanishes beyond $t_H$. Subtracting it from the transform of $\delta(s)$ gives

$$K(t)=\min\left(|t|/t_H,\,1\right).$$

## Small and large $s$

**Close levels, $0<s\ll1$.** Expanding the sine gives

$$R_2=\frac{\pi^2s^2}{3}\left(1-\frac{2\pi^2s^2}{15}+\dots\right).$$

This is quadratic level repulsion. At $s=1/4$ the leading term gives 0.206, two terms give 0.189, and the full function gives 0.189.

**Distant levels, $s\gg1$.** Writing $\sin^2\pi s=(1-\cos2\pi s)/2$ separates two terms of equal amplitude:

$$R_2-1=-\frac{1}{2\pi^2s^2}+\frac{\cos 2\pi s}{2\pi^2s^2}.$$

In the $\lambda$ integral the smooth term comes from the endpoint $\lambda=1$, where $Q=\Lambda$. The oscillating term comes from $\lambda=-1$, where the anticommuting-sector block of $\Lambda$ has changed sign.

**Crossover.** The leading repulsion law reaches the uncorrelated value 1 at $s=\sqrt3/\pi=$ 0.551. This defines the crossover between the two regimes.

## Finite $g$: when the ring is no longer a point

Take $\Phi=\Phi_0/4$ and $s\gg1$. Two families of diffusion modes matter. Diffusons have wave numbers $2\pi n/L$. Cooperons carry twice the electron charge and have $2\pi(n+2\varphi)/L=2\pi(n+1/2)/L$. Together their energies are

$$E_m=\pi^2m^2E_c,\qquad m=0,\pm1,\pm2,\dots$$

### Fluctuations around the two saddles

Consider the generating function

$$Z=\left\langle\frac{\det(\alpha-H)\det(\beta-H)}{\det(\gamma-H)\det(\delta-H)}\right\rangle,$$

with $\alpha,\gamma$ above the real axis and $\beta,\delta$ below it. Its derivative $\partial_\alpha\partial_\beta Z$ at $\gamma=\alpha$, $\delta=\beta$, $\alpha-\beta=\omega$ is the averaged product of a retarded and an advanced trace. The retarded-retarded and advanced-advanced products contribute $1/2$ to $R_2$, so

$$R_2=\frac12+\frac{\Delta^2}{2\pi^2}\,\mathrm{Re}\,\partial_\alpha\partial_\beta Z .$$

Gaussian integration around $Q=\Lambda$ puts commuting modes in the denominator and anticommuting modes in the numerator:

$$Z_1=e^{-i\pi(\alpha-\beta-\gamma+\delta)/\Delta}\prod_m\frac{[E_m-i(\alpha-\delta)][E_m-i(\gamma-\beta)]}{[E_m-i(\alpha-\beta)][E_m-i(\gamma-\delta)]}.$$

The phase supplies the other $1/2$. The product supplies $\sum_m(E_m-i\omega)^{-2}$.

The second saddle follows from exchanging $\alpha$ and $\beta$. Its $m=0$ numerator vanishes at the evaluation point, so both derivatives must act on it and give $1/\omega^2$. The phase becomes $e^{2\pi is}$, and each other mode gives $E_m^2/(E_m^2+\omega^2)$. With $u=\omega/E_c=s/g$,

$$R_2-1=\frac{1}{2\pi^2g^2}\,\mathrm{Re}\sum_m\frac{1}{(\pi^2m^2-iu)^2}+\frac{\cos2\pi s}{2\pi^2s^2}\,\mathcal D(u),$$

$$\mathcal D(u)=\prod_{m\ne0}\frac{\pi^4m^4}{\pi^4m^4+u^2}=\frac{v^4}{(\cosh v-\cos v)^2},\qquad v=\sqrt{2u}.$$

The $m=0$ terms alone reproduce the zero-dimensional result.

### Low frequency, $1\ll s\ll g$

Here $\sum_{m\ne0}(\pi m)^{-4}=1/45$. The smooth part gains $1/(90\pi^2g^2)$, and $\mathcal D\simeq1-u^2/45$. The two corrections combine into

$$R_2\simeq1-\frac{\sin^2\pi s}{(\pi s)^2}\left[1-\frac{1}{45}\left(\frac{\omega}{E_c}\right)^2\right].$$

Non-uniform modes weaken the correlation. At fixed $s$ the correction scales as $g^{-2}$, that is as $L^2/A^2$.

### High frequency, $\omega\gg E_c$

The identity $\sum_m(\pi^2m^2+y)^{-1}=\coth(\sqrt y)/\sqrt y$, differentiated once, gives $\sum_m(\pi^2m^2+y)^{-2}\to1/(2y^{3/2})$ for large $|y|$. Setting $y=-iu$ yields the smooth part

$$R_2-1\simeq-\frac{1}{4\sqrt2\,\pi^2\sqrt g\;s^{3/2}} .$$

Within the Gaussian mode sum, its relative corrections are of order $\sqrt u\,e^{-\sqrt{2u}}$, since $\coth\sqrt y-1\simeq2e^{-2\sqrt y}$. The oscillation is damped by $\mathcal D\simeq16u^2e^{-2\sqrt{2u}}$.

**Crossover.** Equating this power law with $-1/(2\pi^2s^2)$ gives $s=8g$, or

$$\omega_\times=8E_c .$$

The zero-dimensional window thus holds of order $8g$ levels.

### The same crossover in time

The transform of $\mathrm{Re}\,(E_m-i\omega)^{-2}$ is a linear rise times a decay. For $t\ll t_H$,

$$K(t)\simeq\frac{t}{t_H}\sum_m e^{-\pi^2m^2E_ct/\hbar}.$$

For $t\gg\hbar/E_c$ the $m=0$ term gives the linear ramp. For $t\ll\hbar/E_c$ Poisson summation turns the sum into $(\pi E_ct/\hbar)^{-1/2}$, so $K\propto\sqrt t$. The two forms meet at $t_\times=\hbar/(\pi E_c)$.

## Small flux: entering the unitary class

For $\varphi\ll1/4$ the lowest cooperon has energy

$$M=\hbar D\left(\frac{4\pi\varphi}{L}\right)^2=16\pi^2\varphi^2E_c .$$

For $1\ll s\ll g$ it adds to the smooth part the term

$$\frac{\Delta^2}{2\pi^2}\,\mathrm{Re}\frac{1}{(M-i\omega)^2}=\frac{\Delta^2}{2\pi^2}\,\frac{M^2-\omega^2}{(M^2+\omega^2)^2}.$$

- **$M\ll\omega$:** the term is $-\dfrac{1}{2\pi^2s^2}\left(1-\dfrac{3M^2}{\omega^2}\right)$. At zero flux it doubles the smooth correlation.
- **$M\gg\omega$:** the term is $+\dfrac{\Delta^2}{2\pi^2M^2}\left(1-\dfrac{3\omega^2}{M^2}\right)$. It falls as $\varphi^{-4}$.

The sign changes at $M=\omega$, which sets the flux crossover at frequency $\omega$:

$$\varphi_\omega=\frac{1}{4\pi}\sqrt{\frac{\omega}{E_c}} .$$

For neighbouring levels, $\omega\sim\Delta$, the corresponding scale is $\varphi_c=1/(4\pi\sqrt g)$. The unitary result at $s\sim1$ requires $\varphi\gg\varphi_c$.

## Summary of regimes

The last three rows give the smooth part of $R_2-1$; the third and fourth are for $\Phi=\Phi_0/4$.

| Regime | Leading form | Leading correction |
|---|---|---|
| $0<s\ll1$, $g\to\infty$ | $R_2=\pi^2s^2/3$ | factor $1-2\pi^2s^2/15$ |
| $s\gg1$, $g\to\infty$ | $R_2-1=-\sin^2(\pi s)/(\pi s)^2$ | none |
| $1\ll s\ll g$ | $-1/(2\pi^2s^2)$ | factor $1-u^2/45$ |
| $s\gg g\gg1$ | $-1/(4\sqrt2\pi^2\sqrt g\,s^{3/2})$ | exponentially small in $\sqrt u$ within the Gaussian mode sum |
| $1\ll s\ll g$, $M\ll\omega$ | $-1/(\pi^2s^2)$ | factor $1-3M^2/(2\omega^2)$ from the energy $M$ of the lowest cooperon |

## Numbers for a model metal ring

Take a ring with circumference 2000 nm, width 50 nm and thickness 20 nm. The assumed density of states is 20 eV$^{-1}$ nm$^{-3}$, and the assumed diffusion constant is 100 cm²/s. The results belong to this model metal.

| Quantity | Formula | Value |
|---|---|---|
| Mean spacing | $\Delta=1/(\nu AL)$ | 0.0250 µeV |
| Thouless energy | $E_c=\hbar D/L^2$ | 1.65 µeV |
| Ratio | $g=E_c/\Delta$ | 65.8 |
| End of the zero-dimensional window | $\omega_\times=8E_c$ | 13.2 µeV |
| Levels in that window | $8g$ | 527 |
| Heisenberg time | $t_H=2\pi\hbar/\Delta$ | 165 ns |
| Start of the linear ramp | $t_\times=\hbar/(\pi E_c)$ | 127 ps |
| Flux scale for neighbouring levels | $\varphi_c=1/(4\pi\sqrt g)$ | 0.00981 |

The transverse diffusion energy $\pi^2\hbar D/w^2$ exceeds $\omega_\times$ by more than a factor of 100, so the one-dimensional mode sum applies at the crossover. A flux of $\Phi_0/4$ exceeds $\varphi_c\Phi_0$ by more than a factor of 10.

The leading finite-$g$ correction, $u^2/45$, reaches one tenth at $\omega=\sqrt{9/2}\,E_c=$ 3.49 µeV, which corresponds to $s=$ 140. At fixed cross-section, $g$ falls to 1 when the circumference grows to $\hbar\nu DA=$ 132 µm. At that length the premise $\Delta\ll E_c$ is lost.